\section*{Exact Hartree-exchange-correlation potential of a single orbital at finite temperature}

\section{The problem}

A single orbital that holds at most one electron of each spin has the Hamiltonian
\begin{equation}
\hat H = v\,\hat N + U\,\hat n_\uparrow \hat n_\downarrow ,\qquad \hat N=\hat n_\uparrow+\hat n_\downarrow .
\end{equation}
It exchanges electrons and heat with a reservoir at temperature $T$, so weakly that the level is not broadened, and there is no magnetic field. The level $v$ is measured from the chemical potential, so the statistical operator is $e^{-\beta\hat H}/Z$ with $\beta=1/T$. In formulas $k_B=1$ and $T$ is an energy. The repulsion is $U>0$ except where stated. The density of this system is one number, $n=\langle\hat N\rangle$, with $0<n<2$. The Kohn-Sham system is the same site with $U=0$, at the same $T$, with a level $v_s$ chosen to give the same $n$, and the Hartree-exchange-correlation potential is
\begin{equation}
v_{\rm Hxc}(n)=v_s(n)-v(n).
\end{equation}

(a) Show that $n(v)$ can be inverted, and find $v(n)$ and $v_{\rm Hxc}(n)$ in closed form. (b) Show that $v_{\rm Hxc}$ is the derivative of the Hartree-exchange-correlation free energy. (c) Find the limit of $v_{\rm Hxc}(n)$ as $T\to0$, and the range of $n$ over which the potential changes at small finite $T$. (d) Evaluate the results for the model values $U=1$~eV and a temperature of 300~K.

\section{A first estimate by scaling}

The only energies are $U$ and $T$, so $v_{\rm Hxc}=U\,\phi(n,\beta U)$, and two regimes can be judged from Boltzmann weights alone. The states with $N=0,1,2$ have energies $0$, $v$ (two spin states) and $2v+U$.

For $\beta U\ll1$ the two spins are nearly independent. An electron meets the other spin with probability $n/2$, which suggests the mean-field value $v_{\rm Hxc}\approx Un/2$.

For $\beta U\gg1$ a fractional $n$ requires two charge states of comparable weight, so their energies must agree within a few $T$. For $n<1$ these are $N=0$ and $1$, and $v=O(T)$. For $n>1$ they are $N=1$ and $2$, so $2v+U=v+O(T)$ and $v=-U+O(T)$. In the Kohn-Sham system the energies $0$, $v_s$, $2v_s$ all meet at $v_s=0$, so $v_s=O(T)$ on both sides. The difference gives
\begin{equation}
v_{\rm Hxc}\approx cT \quad (n<1),\qquad v_{\rm Hxc}\approx U-cT\quad (n>1),
\label{est1}
\end{equation}
with a number $c$ that depends on $n$, is not large at fixed $n\ne1$, and is not fixed by scaling.

Between these values, for $-U<v<0$, the $N=1$ states dominate. Then $n\approx1$, $v_s\approx0$ and $v_{\rm Hxc}=w\approx-v$. The weight of $N=2$ relative to $N=1$ is $e^{-\beta(v+U)}\approx e^{-\beta(U-w)}$, and that of $N=0$ is $e^{\beta v}\approx e^{-\beta w}$. For $w>U/2$ the first is the larger, so the potential reaches $w$ at
\begin{equation}
n-1\sim e^{-\beta(U-w)} .
\label{est2}
\end{equation}
The level $w=3U/4$ is then reached at $n-1\sim e^{-\beta U/4}$. At $w=U/2$ both weights equal $e^{-\beta U/2}$, and a shift of $v$ by $T$ changes each by a factor $e$, so $n$ changes by about $e^{-\beta U/2}$ and
\begin{equation}
\left.\frac{dv_{\rm Hxc}}{dn}\right|_{n=1}\sim T e^{\beta U/2}.
\label{est3}
\end{equation}
The width in $n$ between two fixed fractions of $U$ is thus expected to be exponentially small in $\beta U$, with an exponent set by the fractions chosen, and not of order $T/U$.

\section{The exact solution}

\subsection{The density and its inverse}

Let $x=e^{-\beta v}$, $\gamma=e^{-\beta U}$ and $\delta=n-1$. The four states give
\begin{equation}
Z=1+2x+\gamma x^2,\qquad n=\frac{2x+2\gamma x^2}{Z},\qquad \delta=\frac{\gamma x^2-1}{Z},
\label{Z}
\end{equation}
where the last form follows on subtracting $Z$ from the numerator of $n$. Because $\hat N$ commutes with $\hat H$, differentiating $n={\rm Tr}(\hat N e^{-\beta\hat H})/Z$ gives $dn/dv=-\beta(\langle\hat N^2\rangle-n^2)$. All four states have nonzero weight at $T>0$, so the variance is positive and $n(v)$ falls strictly, from 2 at $v\to-\infty$ to 0 at $v\to+\infty$. Each $n$ in $(0,2)$ therefore belongs to exactly one $v$.

Multiplying out $\delta\,(1+2x+\gamma x^2)=\gamma x^2-1$ and collecting powers of $x$ gives
\begin{equation}
\gamma(1-\delta)x^2-2\delta x-(1+\delta)=0 .
\end{equation}
The roots are $x=(\delta\pm R)/[\gamma(1-\delta)]$ with
\begin{equation}
R=\sqrt{\delta^2+\gamma(1-\delta^2)} .
\end{equation}
Since $R>|\delta|$, only the upper sign gives $x>0$, as a Boltzmann factor requires:
\begin{equation}
v(n)=-T\ln x,\qquad x=\frac{\delta+R}{\gamma(1-\delta)} .
\label{vn}
\end{equation}
For $U=0$ one has $\gamma=1$ and $R=1$, so
\begin{equation}
x_s=\frac{1+\delta}{1-\delta},\qquad v_s=-T\ln x_s=-2T\,{\rm artanh}\,\delta .
\end{equation}
Then $v_{\rm Hxc}=T\ln(x/x_s)$. The factors $1-\delta$ cancel in the ratio, and $-T\ln\gamma=U$:
\begin{equation}
v_{\rm Hxc}(n)=U+T\ln\frac{\delta+R}{1+\delta}.
\label{main}
\end{equation}

A second form shows the symmetry. Put $s=\delta/\sqrt{\gamma(1-\delta^2)}$. The definition of $R$ gives $\sqrt{1+s^2}=R/\sqrt{\gamma(1-\delta^2)}$, so $\delta+R=\sqrt{\gamma(1-\delta^2)}\,(s+\sqrt{1+s^2})$, and $\ln(s+\sqrt{1+s^2})={\rm arsinh}\,s$. With $\tfrac12\ln\gamma=-\beta U/2$ and $\tfrac12\ln(1-\delta^2)-\ln(1+\delta)=\tfrac12\ln\frac{1-\delta}{1+\delta}=-{\rm artanh}\,\delta$,
\begin{equation}
v_{\rm Hxc}=\frac U2+T\left[{\rm arsinh}\frac{\delta}{\sqrt{\gamma(1-\delta^2)}}-{\rm artanh}\,\delta\right].
\label{sym}
\end{equation}
The bracket is odd in $\delta$, so $v_{\rm Hxc}(1)=U/2$ and
\begin{equation}
v_{\rm Hxc}(1+\delta)+v_{\rm Hxc}(1-\delta)=U
\label{ph}
\end{equation}
at every temperature. Form (\ref{sym}) also avoids the near cancellation in $\delta+R$ when $\delta<0$ and $\gamma$ is small.

\subsection{The potential as a derivative of the free energy}

Mermin's functional is $F(n)=\min_{\rho\to n}\{U\langle\hat n_\uparrow\hat n_\downarrow\rangle_\rho-TS[\rho]\}$, with $S=-{\rm Tr}\,\rho\ln\rho$, over all statistical operators of density $n$. Let $\rho_v=e^{-\beta\hat H}/Z$ and $\Omega(v)=-T\ln Z$, so that $\hat H=\Omega-T\ln\rho_v$. Let $\rho$ have eigenvalues $p_i$, $\rho_v$ have eigenvalues $q_j$, and let $P_{ij}$ be the squared overlaps of their eigenvectors, whose rows and columns sum to one. Then
\begin{equation}
\langle\hat H\rangle_\rho-TS[\rho]-\Omega=T\sum_{ij}P_{ij}\,p_i\ln\frac{p_i}{q_j}\ \ge\ T\sum_{ij}P_{ij}(p_i-q_j)=0 ,
\end{equation}
by $\ln t\ge1-1/t$, and $\rho=\rho_v$ gives equality. Choose $v=v(n)$. Among operators of density $n$ the term $v\langle\hat N\rangle=vn$ is fixed and $\rho_v$ is itself admissible, so $F(n)=\Omega(v(n))-v(n)\,n$. Since $d\Omega/dv=n$,
\begin{equation}
\frac{dF}{dn}=n\frac{dv}{dn}-n\frac{dv}{dn}-v=-v .
\end{equation}
The same argument at $U=0$ gives $dF_s/dn=-v_s$, hence $v_{\rm Hxc}=d(F-F_s)/dn$.

\subsection{Slope and end points}

In (\ref{sym}), $ds/d\delta=\gamma^{-1/2}[(1-\delta^2)^{-1/2}+\delta^2(1-\delta^2)^{-3/2}]=\gamma^{-1/2}(1-\delta^2)^{-3/2}$. Dividing by $\sqrt{1+s^2}$ gives $1/[R(1-\delta^2)]$ for the derivative of ${\rm arsinh}\,s$, and that of ${\rm artanh}\,\delta$ is $1/(1-\delta^2)$. With $1-R=(1-R^2)/(1+R)$ and $1-R^2=(1-\gamma)(1-\delta^2)$,
\begin{equation}
\frac{dv_{\rm Hxc}}{dn}=\frac{T}{1-\delta^2}\,\frac{1-R}{R}=\frac{T(1-\gamma)}{R(1+R)} .
\label{kernel}
\end{equation}
For $U>0$ this is positive. As $\delta\to1$, $R\to1$ and the logarithm in (\ref{main}) vanishes, so $v_{\rm Hxc}\to U$, and (\ref{ph}) gives $v_{\rm Hxc}\to0$ as $n\to0$. The total rise is $U$ at any temperature, and $T$ decides only how it is spread over $n$. At $\delta=0$, $R=\sqrt\gamma$ and $1-\gamma=(1-\sqrt\gamma)(1+\sqrt\gamma)$, so the slope is $T(e^{\beta U/2}-1)$.

\subsection{The step}

For $\delta>0$ write $R=\delta\sqrt{1+\eta}$ with $\eta=\gamma(1-\delta^2)/\delta^2$. Then $\delta+R=2\delta\cdot\tfrac12(1+\sqrt{1+\eta})$ and (\ref{main}) becomes, exactly,
\begin{equation}
v_{\rm Hxc}=U-T\ln\frac{1+\delta}{2\delta}+r,\qquad r=T\ln\frac{1+\sqrt{1+\eta}}{2}.
\label{lowT}
\end{equation}
From $\sqrt{1+\eta}\le1+\eta/2$ and $\ln(1+t)\le t$ follows $0\le r\le T\eta/4$. For $\delta<0$, (\ref{ph}) gives $v_{\rm Hxc}=T\ln[(1+|\delta|)/(2|\delta|)]-r$. Since $r\ge0$ and $0<v_{\rm Hxc}<U$, both sides obey
\begin{equation}
\big|v_{\rm Hxc}-U\,\Theta(\delta)\big|\le T\ln\frac{1+|\delta|}{2|\delta|}\qquad(\delta\ne0),
\label{bound}
\end{equation}
with $\Theta$ the unit step function. At fixed $\delta$ the right side vanishes with $T$:
\begin{equation}
\lim_{T\to0}v_{\rm Hxc}(n)=\begin{cases}0,&n<1,\\ U/2,&n=1,\\ U,&n>1.\end{cases}
\end{equation}
The step of height $U$ exists only in this limit. At any $T>0$ the potential is smooth and passes through $U/2$, so the convergence is not uniform near $n=1$, and the jump is obtained by taking $T\to0$ before $n\to1^\pm$.

The logarithm in (\ref{lowT}) has a counting origin. For $n<1$, dropping the doubly occupied state from (\ref{Z}) gives $n=2x/(1+2x)$, or $x=n/[2(1-n)]$, whereas the Kohn-Sham site keeps that state and has $x_s=n/(2-n)$. The ratio is $(2-n)/[2(1-n)]=(1+|\delta|)/(2|\delta|)$, which contains no $U$.

The free energy shows the same step as a kink. The operator $(1-\hat n_\uparrow)(1-\hat n_\downarrow)$ is nonnegative, so $\langle\hat n_\uparrow\hat n_\downarrow\rangle\ge\max(0,\delta)$, and $0\le S\le\ln4$. A mixture of $N=0$ and $1$, or of $N=1$ and $2$, attains that lowest double occupancy. Hence $U\max(0,\delta)-T\ln4\le F\le U\max(0,\delta)$, and at $U=0$, $-T\ln4\le F_s\le0$. At $T=0$ the slope of $F$ jumps at $n=1$ by $E(2)+E(0)-2E(1)=(2v+U)-2v=U$, the ionization energy minus the electron affinity, while $F_s$ is flat. The Kohn-Sham site adds its first and second electron at the same energy $v_s$, so in this model the whole gap comes from the step in $v_{\rm Hxc}$.

\subsection{Width of the step}

Equation (\ref{main}) can be solved for the density at which $v_{\rm Hxc}=w$, $0<w<U$. With $a=e^{\beta(w-U)}$ it reads $R=a(1+\delta)-\delta$. Squaring and cancelling $\delta^2$ gives $\gamma(1-\delta^2)=a^2(1+\delta)^2-2a\delta(1+\delta)$, and dividing by $1+\delta$ leaves $\gamma(1-\delta)=a^2(1+\delta)-2a\delta$. This is linear in $\delta$:
\begin{equation}
\delta(w)=\frac{a^2-\gamma}{2a-a^2-\gamma}.
\label{inv}
\end{equation}
A solution exists because $v_{\rm Hxc}$ rises continuously from 0 to $U$, and it must be this single root. For $w=3U/4$, $a=e^{-\beta U/4}$ and $\gamma=a^4$, so
\begin{equation}
\delta_{3/4}=\frac a2\,\frac{1-a^2}{1-a/2-a^3/2}=\frac a2\Big[1+\frac a2+O(a^2)\Big].
\label{d34}
\end{equation}
By (\ref{ph}) the middle half of the step, from $U/4$ to $3U/4$, occupies $|\delta|<\delta_{3/4}$. The exponent $\beta(U-w)$ shrinks as $w$ approaches $U$, so the outer parts of the step are far wider: for $U=1$~eV at 300~K, (\ref{inv}) puts $w=0.9U$ at $\delta=0.0106$ and $w=0.97U$ at $\delta=0.186$. For $\beta U\gg1$ the region where $v_{\rm Hxc}$ is linear in $\delta$ is much narrower. It needs $|s|\ll1$ in (\ref{sym}), or $|\delta|\ll e^{-\beta U/2}$, and beyond it ${\rm arsinh}\,s\approx\ln2s$ grows only logarithmically.

The same behaviour appears as a function of $v$. Put $y=v+U/2$. Then $x^{-1}=e^{-\beta U/2}e^{\beta y}$ and $\gamma x=e^{-\beta U/2}e^{-\beta y}$. Dividing the numerator and denominator of $\delta$ in (\ref{Z}) by $2xe^{-\beta U/2}$ gives
\begin{equation}
\delta=-\frac{\sinh\beta y}{\cosh\beta y+e^{\beta U/2}},\qquad |\delta|<B=\tfrac12e^{\beta(|y|-U/2)},
\label{plateau}
\end{equation}
where the bound uses $|\sinh\beta y|<\tfrac12e^{\beta|y|}$ and drops the hyperbolic cosine. When $v$ lies in $(-U,0)$ and several $T$ from both ends, $B$ is small, $v_s\approx-2T\delta$ is pinned near the chemical potential, and $v_{\rm Hxc}\approx-v$ cancels the applied shift.

\subsection{Where the step is absent}

For $b=\beta U\ll1$, $1-\gamma=b-b^2/2+\dots$ and, with $q=1-\delta^2$, $R=\sqrt{1-(1-\gamma)q}=1-bq/2+\dots$, so $R(1+R)=2(1-3bq/4)+\dots$. Equation (\ref{kernel}) becomes $\frac U2[1-\frac b2+\frac{3bq}4]=\frac U2+\frac{\beta U^2}8(1-3\delta^2)$. Integrating from $v_{\rm Hxc}(1)=U/2$,
\begin{equation}
v_{\rm Hxc}=\frac{Un}{2}+\frac{\beta U^2}{8}\,\delta(1-\delta^2)+O(\beta^2U^3).
\label{highT}
\end{equation}
For attraction, $U<0$, (\ref{sym}) still holds, now with $\gamma^{-1/2}=e^{-\beta|U|/2}$. Since $|{\rm arsinh}\,s|\le|s|$,
\begin{equation}
\Big|v_{\rm Hxc}-\frac U2+T\,{\rm artanh}\,\delta\Big|\le \frac{T e^{-\beta|U|/2}|\delta|}{\sqrt{1-\delta^2}} ,
\end{equation}
and the limit $T\to0$ is the constant $U/2$ for $0<n<2$. The $N=1$ states are then never lowest, $N=0$ and $N=2$ cross at $2v+U=0$, and nothing distinguishes $n=1$.

\subsection{Numbers for $U=1$~eV at 300~K}

With $k_B=8.617333\times10^{-5}$~eV/K, $T=0.025852$~eV, $\beta U=38.68$ and $\gamma=1.5876\times10^{-17}$.

At $n=0.9$, $\delta=-0.1$ and $R=0.1$ to the digits shown. The small sum follows from $(R+\delta)(R-\delta)=\gamma(1-\delta^2)$:
\begin{align}
\delta+R&=1.5876\times10^{-17}\times0.99/0.2=7.859\times10^{-17},\nonumber\\
x&=\frac{7.859\times10^{-17}}{1.5876\times10^{-17}\times1.1}=4.5,\qquad x_s=\frac{0.9}{1.1}=0.8182,\nonumber\\
v&=-0.025852\ln4.5=-0.03888~{\rm eV},\nonumber\\
v_s&=-0.025852\ln0.8182=0.00519~{\rm eV},\nonumber\\
v_{\rm Hxc}&=0.00519+0.03888=0.04407~{\rm eV}.\nonumber
\end{align}
The value $x=4.5$ is the three-state result $0.9/(2\times0.1)$, and $x/x_s=5.5$ with $\ln5.5=1.7047$. The remainder $r$ is bounded by $1.02\times10^{-17}$~eV. At $n=1.1$, $v=-0.96112$~eV and $v_s=-0.00519$~eV give $v_{\rm Hxc}=0.95593$~eV, which adds to $0.04407$~eV to make $U$.

On the plateau take $v=-0.2$~eV, so $y=0.3$~eV and $B=\tfrac12e^{-0.2/0.025852}=2.1833\times10^{-4}$. The density is $\delta=-2.1828\times10^{-4}$, slightly inside the bound, because here $\sinh\beta y\approx\cosh\beta y\approx\tfrac12e^{\beta y}$ and (\ref{plateau}) gives $|\delta|\approx B/(1+B)$. Then $v_s\approx2\times0.025852\times2.1828\times10^{-4}=1.129\times10^{-5}$~eV and $v_{\rm Hxc}=v_s+0.2~{\rm eV}=0.200011$~eV.

The numerical check builds the Fock-space operators, inverts the thermal traces by bisection and compares the outcome with the closed forms, the slope, the bounds and the limits above. It also minimizes $F$ over diagonal ensembles and differentiates $F-F_s$ by finite differences.

\section{Estimate and exact result compared}

The number left open in (\ref{est1}) is $c=\ln[(1+|\delta|)/(2|\delta|)]$, up to $r/T$. It equals $1.70$ at $|\delta|=0.1$ and falls to zero as $|\delta|\to1$, where $v_{\rm Hxc}$ reaches its end values. As $\delta\to0$ it grows logarithmically and hands over to (\ref{est2}). When $w$ is several $T$ above $U/2$ and several $T$ below $U$, so that $\gamma\ll a^2\ll1$, (\ref{inv}) gives $\delta\approx a/2$. The prefactor missing from (\ref{est2}) is then $\tfrac12$, the inverse of the spin degeneracy of the $N=1$ level. Closer to $U/2$ the empty state contributes, $\delta\approx\tfrac a2(1-\gamma/a^2)$, and this vanishes at $w=U/2$. This form still needs $a\ll1$, which near $U/2$ means $\beta U\gg1$: as $w\to U/2$ the exact value (\ref{inv}) is larger by the factor $1/(1-e^{-\beta U/2})$, which is $1.17$ at 3000~K and $1.003$ at 1000~K. At 300~K, $\tfrac12e^{-\beta U/4}=3.15613\times10^{-5}$ and the exact $\delta_{3/4}=3.15623\times10^{-5}$. The excess relative to the leading term is $3\times10^{-5}$, the $a/2$ of (\ref{d34}). The slope (\ref{est3}) has prefactor one and lacks only the term $-T$: with $e^{-\beta U/2}=3.984\times10^{-9}$ it is $0.025852/(3.984\times10^{-9})=6.49\times10^{6}$~eV per electron, the exact value to these digits. The mean-field guess at high temperature is the first term of (\ref{highT}).

By (\ref{lowT}) and (\ref{ph}), the rise $\Delta=v_{\rm Hxc}(1.1)-v_{\rm Hxc}(0.9)$ equals $U-2T\ln5.5+2r$. The table sets it against the low-temperature form without $r$.
\begin{center}
\begin{tabular}{rrccl}
temperature (K) & $\beta U$ & $\Delta$ (eV) & $U-2T\ln5.5$ (eV) & $\delta_{3/4}$\\
3000 & 3.87 & 0.28357 & 0.11858 & $0.208$\\
1000 & 11.6 & 0.70623 & 0.70619 & $0.0282$\\
300 & 38.7 & 0.91186 & 0.91186 & $3.16\times10^{-5}$\\
100 & 116 & 0.97062 & 0.97062 & $1.26\times10^{-13}$\\
30 & 387 & 0.99119 & 0.99119 & $5.02\times10^{-43}$
\end{tabular}
\end{center}
At 3000~K the low-temperature form gives less than half of the exact rise. The difference of the two columns is $2r$, and by (\ref{lowT}) $r$ is small compared with $T$ only when $\eta=\gamma(1-\delta^2)/\delta^2\ll1$, which for $|\delta|$ not close to one means $|\delta|$ large against $e^{-\beta U/2}$. At 3000~K, $\gamma=e^{-3.868}=0.0209$ and $\eta=0.0209\times0.99/0.01=2.07$, so $2r=2\times0.25852\,\ln[(1+\sqrt{3.07})/2]=0.165$~eV. At 1000~K that difference has fallen to $4\times10^{-5}$~eV. The table also shows two different rates. The middle of the step narrows exponentially in $\beta U$, while the height seen across a fixed window approaches $U$ only linearly in $T$. At 300~K the middle half spans $|\delta|<3.2\times10^{-5}$, yet $\Delta$ is $0.912$~eV, about 9\% below $U$, because the flanks cost $2T\ln5.5$.

\section*{Numbers as computed}
\begin{verbatim}
U = 1.0 eV
temperature = 300.0 K
k_B = 8.617333e-5 eV/K
k_B T = 0.025852 eV
U/(k_B T) = 38.6817
gamma = 1.58759e-17
(a) n = 0.9, d = -0.1
R = 0.1
d + R = 7.85859e-17
x = 4.5
x_s = 0.818182
x/x_s = 5.5
v = -0.0388834 eV
v_s = 0.00518774 eV
v_Hxc(0.9) formula = 0.0440711 eV
v_Hxc(0.9) bisection = 0.0440711 eV
ln[(1+|d|)/(2|d|)] = 1.70475
remainder bound T eta/4 = 1.02e-17 eV
v(1.1) = -0.961117 eV
v_s(1.1) = -0.00518774 eV
v_Hxc(1.1) = 0.955929 eV
(b) plateau point
v = -0.2 eV
y = v + U/2 = 0.3 eV
n - 1 = -0.000218285
plateau bound on |n-1| = 0.000218332
v_s = 1.12862e-5 eV
v_Hxc = 0.20001129 eV
(c) shape at n = 1
v_Hxc(1) = 0.5 eV
slope T(exp(U/2T)-1) = 6.4882e+6 eV per electron
core scale exp(-U/2T) = 3.98446e-9
d_3/4 exact = 3.15623e-5
d_3/4 estimate exp(-U/4T)/2 = 3.15613e-5
E(2)+E(0)-2E(1) = 1.0 eV
(d) T/K, U/kT, rise v_Hxc(1.1)-v_Hxc(0.9) in eV, U-2kT ln5.5 in eV, d_3/4
3000 3.8682 0.283566 0.118577 0.2078
1000 11.605 0.706231 0.706192 0.02817
300 38.682 0.911858 0.911858 3.156e-5
100 116.05 0.970619 0.970619 1.258e-13
30 386.82 0.991186 0.991186 5.021e-43
\end{verbatim}
